**Velocity overshoot after a field step: threshold and silicon-like example**

The program integrates the momentum and energy balances for drift velocity $v$ and mean energy $w$, with momentum relaxation rate $\nu=\nu_0w/w_0$, lattice mean energy $w_0$ and constant energy relaxation time $\tau_w$. The result under test is that $v$ exceeds its steady value $v_{ss}$ if and only if $R=\tau_w\nu(w_{ss})$ exceeds $R_c=(\sqrt{1+k^2}-k)^2$, where $k^2=1-w_0/w_{ss}$. It asserts, at four heating levels, that there is no overshoot at $0.95R_c$ and that there is overshoot at $1.25R_c$ and $3/R_c$. It also asserts that long integrations reach the closed steady-state formula, which stays below the saturation velocity. For rough silicon values and a step to 50 kV/cm, the output shows a peak of $2.26\times10^7$ cm/s against a steady $0.93\times10^7$ cm/s. This simple model overstates the heating and overshoot of real silicon, where standard phonon scattering gives a peak nearer $1.9\times10^7$ cm/s. A separate particle simulation is asserted to overshoot when the scattering rate rises with energy, and to follow a plain exponential when the rate is constant. Its late velocity is 27% above that of the balance equations, which shows the limited accuracy of their closure. The remaining lines size neglected effects, including field rise time, valley anisotropy, temperature and the back-push of the heated electron gas.

## Program and output

```python
"""Velocity overshoot after a field step, from momentum and energy balance.
  m dv/dt = qF - m nu(w) v ;  dw/dt = qFv - (w-w0)/tau_w ;  nu = nu0*w/w0
Result under test: v exceeds its own steady value if and only if
  R = tau_w*nu(w_ss) > Rc = (sqrt(1+k^2)-k)^2,  k^2 = 1-w0/w_ss.
v: drift velocity, w: mean energy, w0: its lattice value, F: field,
nu: momentum relaxation rate, tau_w: energy relaxation time.
Internal units: nm, ps, eV, V/nm; the charge is then 1.
A particle Monte Carlo calculation tests the balance picture separately.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq

M0 = const.m_e * 1e6 / const.e          # electron mass, eV ps^2/nm^2
KB = const.k / const.e                  # eV/K
HBAR = const.hbar / const.e * 1e12      # eV ps
KVCM = 1e-4                             # 1 kV/cm in V/nm
V7 = 100.0                              # 1e7 cm/s in nm/ps


def transient(field, mass, rate, tau_w, w0, t_end, rise=0.0,
              points=8001, rtol=1e-10):
    """Integrate the two balance equations from rest at lattice energy."""
    def slope(t, state):
        v, w = state
        now = field * min(t / rise, 1.0) if rise > 0 else field
        return [now / mass - rate(w) * v, now * v - (w - w0) / tau_w]
    grid = np.linspace(0, t_end, points)
    limit = rise / 20 if rise > 0 else np.inf
    sol = solve_ivp(slope, (0, t_end), [0.0, w0], method="DOP853",
                    t_eval=grid, rtol=rtol, atol=1e-12, max_step=limit)
    assert sol.success
    return sol.t, sol.y[0], sol.y[1]


def steady(field, mass, nu0, tau_w, w0):
    """Closed steady-state velocity and energy."""
    mobility = 1 / (mass * nu0)
    v_sat = np.sqrt(w0 / (mass * nu0 * tau_w))
    f = mobility * field / v_sat
    u = (1 + np.sqrt(1 + 4 * f**2)) / 2
    return mobility * field / u, u * w0


# ---- overshoot threshold, tested on both sides by integration ----
print("Threshold test: largest (v/v_ss - 1) found by integration")
for u_hot in (8 / 7, 2.0, 7.5, 50.0):
    k = np.sqrt(1 - 1 / u_hot)
    r_crit = (np.sqrt(1 + k**2) - k)**2
    excess = []
    for ratio in (0.95 * r_crit, 1.25 * r_crit, 3 / r_crit):
        tw, e0, mass_t = 1.0, 0.04, 1.5e-6
        nu_cold = ratio / (u_hot * tw)
        vs = np.sqrt(e0 / (mass_t * nu_cold * tw))
        F_t = np.sqrt(u_hot * (u_hot - 1)) * vs * mass_t * nu_cold
        _, v, _ = transient(F_t, mass_t, lambda w: nu_cold * w / e0,
                            tw, e0, 60.0, rtol=1e-11)
        excess.append(v.max() / steady(F_t, mass_t, nu_cold, tw, e0)[0] - 1)
    assert excess[0] < 1e-8
    assert excess[1] > 1e-7 and excess[2] > 1e-3
    print(f" w_ss/w0={u_hot:.3f} Rc={r_crit:.4f}: 0.95Rc {excess[0]:.1e},"
          f" 1.25Rc {excess[1]:.1e}, 3/Rc {excess[2]:.3f}")

# ---- worked example: rough values for electrons in silicon ----
T = 300.0
m_long, m_tran = 0.92, 0.19
m_cond = 3 / (1 / m_long + 2 / m_tran)
mass = m_cond * M0
mu0 = 1400 * 1e2                        # cm^2/Vs to nm^2/(V ps)
v_sat = 1.0 * V7
w0 = 1.5 * KB * T
nu0 = 1 / (mass * mu0)
tau_w = mu0 * w0 / v_sat**2
F = 50 * KVCM


def hot_rate(w):
    return nu0 * w / w0


v_ss, w_ss = steady(F, mass, nu0, tau_w, w0)
R = tau_w * nu0 * w_ss / w0
k = np.sqrt(1 - w0 / w_ss)
print(f"Inputs: T={T:.0f} K, mobility={mu0/1e2:.0f} cm2/Vs, "
      f"v_sat={v_sat/V7:.2f}e7 cm/s, F={F/KVCM:.0f} kV/cm")
print(f"Masses: long {m_long}, trans {m_tran}, conductivity {m_cond:.4f} m0")
print(f"Lattice mean energy w0 = {w0*1e3:.2f} meV")
print(f"Momentum time, cold = {1/nu0:.4f} ps; hot = {tau_w/R:.4f} ps")
print(f"Energy relaxation time = {tau_w:.4f} ps")
print(f"f = {mu0*F/v_sat:.3f}, R = {R:.2f}, "
      f"Rc = {(np.sqrt(1+k*k)-k)**2:.4f}")

t, v, w = transient(F, mass, hot_rate, tau_w, w0, 10.0, points=40001)
assert abs(v[-1] / v_ss - 1) < 1e-6 and abs(w[-1] / w_ss - 1) < 1e-6
top = int(np.argmax(v))
v_peak = v[top]
local = F / (mass * hot_rate(w[top]))
assert v_peak > v_sat > v_ss
assert w[top] < w_ss and abs(local / v_peak - 1) < 5e-3
thermal = w - 0.5 * mass * v**2
assert thermal.min() > w0 * (1 - 1e-8)
assert abs((w_ss - w0) / (R * mass * v[-1]**2) - 1) < 1e-5
loose = transient(F, mass, hot_rate, tau_w, w0, 10.0,
                  points=40001, rtol=1e-6)[1].max()
assert abs(loose / v_peak - 1) < 1e-4
path = cumulative_trapezoid(v, t, initial=0)
end = int(np.where(v > 1.05 * v_ss)[0][-1])
cross = np.interp(100.0, path, t)
print(f"Steady: v = {v_ss/V7:.4f}e7 cm/s, energy = {w_ss:.4f} eV")
print(f"Peak: v = {v_peak/V7:.4f}e7 cm/s at t = {t[top]:.4f} ps")
print(f"Peak over steady = {v_peak/v_ss:.3f}; over v_sat = "
      f"{v_peak/v_sat:.3f}")
print(f"At peak: energy = {w[top]:.4f} eV, mobility = "
      f"{mu0*w0/w[top]/1e2:.1f} cm2/Vs, distance = {path[top]:.1f} nm")
print(f"Excess falls to 5% of v_ss at {t[end]:.3f} ps, {path[end]:.1f} nm")
print(f"Time for first 100 nm = {cross:.4f} ps; at v_sat = "
      f"{100/v_sat:.4f} ps")
print(f"Solver shift of peak, rtol 1e-6 to 1e-10 = "
      f"{abs(loose/v_peak-1):.1e}")

print("Field kV/cm : steady v, peak v in 1e7 cm/s")
for kv in (5, 10, 20, 50, 100, 1000):
    _, vf, _ = transient(kv * KVCM, mass, hot_rate, tau_w, w0, 10.0,
                         points=40001)
    vs_formula = steady(kv * KVCM, mass, nu0, tau_w, w0)[0]
    assert abs(vf[-1] / vs_formula - 1) < 1e-6 and vs_formula < v_sat
    print(f" {kv:5d} : {vs_formula/V7:.4f}, {vf.max()/V7:.4f}")


def above_sat(kv):
    return transient(kv * KVCM, mass, hot_rate, tau_w, w0,
                     4.0)[1].max() / v_sat - 1


F_cross = brentq(above_sat, 3.0, 50.0, xtol=1e-4)
print(f"Peak exceeds v_sat above F = {F_cross:.2f} kV/cm")

# ---- particles: elastic scattering plus resets to the lattice gas ----
elastic0 = nu0 - 1 / tau_w


def particles(elastic_rate, seed, number=20000, dt=0.002, t_end=3.0):
    rng = np.random.default_rng(seed)
    spread = np.sqrt(KB * T / mass)
    vel = rng.normal(0, spread, (3, number))
    p_reset = 1 - np.exp(-dt / tau_w)
    drift, energy = [], []
    for _ in range(int(round(t_end / dt))):
        vel[0] += 0.5 * F / mass * dt
        e = 0.5 * mass * (vel**2).sum(axis=0)
        reset = rng.random(number) < p_reset
        turn = rng.random(number) < 1 - np.exp(-elastic_rate(e) * dt)
        turn &= ~reset
        count = int(turn.sum())
        speed = np.sqrt(2 * e[turn] / mass)
        c = rng.uniform(-1, 1, count)
        s = np.sqrt(1 - c * c)
        phi = rng.uniform(0, 2 * np.pi, count)
        vel[:, turn] = speed * np.array([c, s*np.cos(phi), s*np.sin(phi)])
        vel[:, reset] = rng.normal(0, spread, (3, int(reset.sum())))
        vel[0] += 0.5 * F / mass * dt
        drift.append(vel[0].mean())
        energy.append(0.5 * mass * (vel**2).sum(axis=0).mean())
    times = dt * np.arange(1, len(drift) + 1)
    return times, np.array(drift), np.array(energy)


# A heated Maxwellian weights a rate proportional to energy by 5/3.
tm, vm, wm = particles(lambda e: 0.6 * elastic0 * e / w0, seed=1)
late = tm > 2.25
v_late, w_late = vm[late].mean(), wm[late].mean()
mc_peak = np.convolve(vm, np.ones(10) / 10, mode="valid").max()
_, vb, _ = transient(F, mass, lambda w: 1 / tau_w + elastic0 * w / w0,
                     tau_w, w0, 10.0, points=20001)
w_predicted = w0 + F * v_late * tau_w
assert mc_peak > 1.2 * v_late
assert abs(w_late / w_predicted - 1) < 0.05       # sampling noise
assert abs(mc_peak / vb.max() - 1) < 0.25         # approximate closure
tc, vc, _ = particles(lambda e: elastic0 + 0 * e, seed=2)
exact = mu0 * F * (1 - np.exp(-nu0 * tc))
deviation = np.abs(vc - exact).max() / (mu0 * F)
assert deviation < 0.05                           # sampling noise
print(f"Particles, rising rate: peak {mc_peak/V7:.3f}, late "
      f"{v_late/V7:.3f} (1e7 cm/s)")
print(f"Balance, same rates: peak {vb.max()/V7:.3f}, late "
      f"{vb[-1]/V7:.3f} (1e7 cm/s)")
print(f"Particle late energy {w_late:.4f} eV; from energy balance "
      f"{w_predicted:.4f} eV")
print(f"Particles, constant rate: largest departure from exponential = "
      f"{100*deviation:.2f} % of steady v")

# ---- sizes of neglected effects ----
for rise in (0.1, 0.5, 10.0):
    _, vr, _ = transient(F, mass, hot_rate, tau_w, w0, rise + 5, rise=rise)
    print(f"Field rise in {rise:4.1f} ps: peak/steady = {vr.max()/v_ss:.4f}")
assert vr.max() / v_ss < 1.05
_, vl, _ = transient(F, m_long * M0, hot_rate, tau_w, w0, 10.0)
_, vt, _ = transient(F, m_tran * M0, hot_rate, tau_w, w0, 10.0)
valley = (vl + 2 * vt) / 3
print(f"Valleys equally filled, with separate energies: peak {valley.max()/V7:.3f}, "
      f"steady {valley[-1]/V7:.3f} (1e7 cm/s)")
T_hot = 400.0
mu_hot, vs_hot = mu0 * (T_hot / T)**-2.4, 0.9 * V7   # rough trends
e_hot = 1.5 * KB * T_hot
nu_hot, tw_hot = 1 / (mass * mu_hot), mu_hot * e_hot / vs_hot**2
_, vh, _ = transient(F, mass, lambda x: nu_hot * x / e_hot,
                     tw_hot, e_hot, 10.0)
print(f"At {T_hot:.0f} K (mobility {mu_hot/1e2:.0f} cm2/Vs, v_sat "
      f"{vs_hot/V7:.1f}e7 cm/s): peak {vh.max()/V7:.3f}e7 cm/s")
alpha = 0.5                            # rough, 1/eV; mass p/v grows by 2*alpha*energy
print(f"Nonparabolicity {alpha}/eV times energy: peak {alpha*w[top]:.3f}, "
      f"steady {alpha*w_ss:.3f}")
push = (2 / 3) * (thermal[end] - w0) / (F * path[end])
print(f"Mean hot-gas back-push in a device / qF = {push:.3f}")
density = 1e15                         # electrons per cm^3
charge_field = const.e * density * 1e6 * 1e-7 / (11.7 * const.epsilon_0)
print(f"Space charge of {density:.0e} cm-3 over 100 nm: "
      f"{charge_field/1e5:.2f} kV/cm")
ionise = 1e6 * np.exp(-1200 / (F / KVCM)) * 1e-5
print(f"Ionisations per electron in 100 nm (rough) = {ionise:.1e}")
gap, m_tunnel = 1.12, 0.2 * M0         # rough gap and tunnelling mass
wkb = 4 * np.sqrt(2 * m_tunnel) * gap**1.5 / (3 * HBAR * F)
print(f"Band-to-band tunnelling exponent = {wkb:.0f}")
m_dos = (m_long * m_tran**2)**(1 / 3) * const.m_e
n_c = 12 * (2 * np.pi * m_dos * const.k * T / const.h**2)**1.5 * 1e-6
print(f"Degeneracy measure n/Nc = {density/n_c:.1e}")
print("done: every assertion held")
```

Running it gives:

```
Threshold test: largest (v/v_ss - 1) found by integration
 w_ss/w0=1.143 Rc=0.5000: 0.95Rc 1.7e-12, 1.25Rc 2.5e-05, 3/Rc 0.069
 w_ss/w0=2.000 Rc=0.2679: 0.95Rc 1.6e-13, 1.25Rc 1.6e-04, 3/Rc 0.492
 w_ss/w0=7.500 Rc=0.1895: 0.95Rc -1.7e-12, 1.25Rc 2.5e-04, 3/Rc 1.292
 w_ss/w0=50.000 Rc=0.1740: 0.95Rc -3.0e-12, 1.25Rc 2.7e-04, 3/Rc 1.662
Inputs: T=300 K, mobility=1400 cm2/Vs, v_sat=1.00e7 cm/s, F=50 kV/cm
Masses: long 0.92, trans 0.19, conductivity 0.2583 m0
Lattice mean energy w0 = 38.78 meV
Momentum time, cold = 0.2056 ps; hot = 0.0274 ps
Energy relaxation time = 0.5429 ps
f = 7.000, R = 19.85, Rc = 0.1894
Steady: v = 0.9311e7 cm/s, energy = 0.2915 eV
Peak: v = 2.2620e7 cm/s at t = 0.1185 ps
Peak over steady = 2.429; over v_sat = 2.262
At peak: energy = 0.1201 eV, mobility = 452.1 cm2/Vs, distance = 17.6 nm
Excess falls to 5% of v_ss at 0.708 ps, 92.7 nm
Time for first 100 nm = 0.7828 ps; at v_sat = 1.0000 ps
Solver shift of peak, rtol 1e-6 to 1e-10 = 7.0e-07
Field kV/cm : steady v, peak v in 1e7 cm/s
     5 : 0.5146, 0.5779
    10 : 0.7047, 0.9469
    20 : 0.8372, 1.4330
    50 : 0.9311, 2.2620
   100 : 0.9649, 3.0515
  1000 : 0.9964, 7.2132
Peak exceeds v_sat above F = 10.88 kV/cm
Particles, rising rate: peak 2.840, late 1.471 (1e7 cm/s)
Balance, same rates: peak 2.569, late 1.159 (1e7 cm/s)
Particle late energy 0.4411 eV; from energy balance 0.4381 eV
Particles, constant rate: largest departure from exponential = 2.57 % of steady v
Field rise in  0.1 ps: peak/steady = 2.4228
Field rise in  0.5 ps: peak/steady = 1.9197
Field rise in 10.0 ps: peak/steady = 1.0274
Valleys equally filled, with separate energies: peak 2.134, steady 0.886 (1e7 cm/s)
At 400 K (mobility 702 cm2/Vs, v_sat 0.9e7 cm/s): peak 1.713e7 cm/s
Nonparabolicity 0.5/eV times energy: peak 0.060, steady 0.146
Mean hot-gas back-push in a device / qF = 0.336
Space charge of 1e+15 cm-3 over 100 nm: 1.55 kV/cm
Ionisations per electron in 100 nm (rough) = 3.8e-10
Band-to-band tunnelling exponent = 724
Degeneracy measure n/Nc = 3.6e-05
done: every assertion held
```
